# Tune-out wavelength between the rubidium D lines and its sensitivities

## The question

A rubidium atom in its ground state, with $J=1/2$, is placed in weak light with electric field $F\cos\omega t$ along a fixed direction $z$. Atomic units are used for frequencies, dipoles and polarizabilities, and wavelengths are vacuum wavelengths. The D1 line leads to the level $P_{1/2}$ at frequency $\omega_1$, and the D2 line to $P_{3/2}$ at $\omega_2>\omega_1$. The line strength of line $k$ is

$$S_k=\sum_{m,m'}\sum_{i=x,y,z}|\langle k\,m'|d_i|g\,m\rangle|^2,\qquad R=\frac{S_2}{S_1}.$$

All other excitations, chiefly those of the ionic core, are represented by a constant polarizability $\alpha_c>0$. The light is detuned from both lines by much more than their widths and hyperfine splittings, which are neglected. A tune-out wavelength is one at which the total polarizability vanishes.

The inputs are rounded model values: $\lambda_1=795$ nm, $\lambda_2=780$ nm, $S_1=18$ a.u., $R=2$ and $\alpha_c=9$ a.u. They are treated as exact numbers, so that small differences between results have a meaning within the model.

## Part (a): the polarizability

**Question.** Derive the time-averaged light shift to second order in $F$ and express the polarizability through $S_1$, $R$ and $\alpha_c$. What value of $R$ follows if both excited levels share one radial function? Is the restriction to linear polarization needed?

**Model answer.** Set the ground-state energy to zero. The perturbation is $V=-d_zF\cos\omega t$. Since $d_z$ conserves $m$, the two ground sublevels are not mixed, and each can be treated alone. Write

$$|\psi\rangle=e^{-i\theta(t)}\Big[|g\rangle+\sum_k a_k(t)|k\rangle\Big].$$

To first order in $F$, the Schrödinger equation projected on $|k\rangle$ is

$$i\dot a_k=\omega_k a_k-d_{kg}F\cos\omega t .$$

If the field is switched on slowly, the solution has the form $a_k=A_ke^{-i\omega t}+B_ke^{i\omega t}$. Comparing the coefficients of each exponential gives $\omega A_k=\omega_kA_k-d_{kg}F/2$ and $-\omega B_k=\omega_kB_k-d_{kg}F/2$, so

$$A_k=\frac{d_{kg}F}{2(\omega_k-\omega)},\qquad B_k=\frac{d_{kg}F}{2(\omega_k+\omega)} .$$

Weak light means $|A_k|\ll1$. Projection on $|g\rangle$ gives $\dot\theta=\langle g|V\sum_k a_k|k\rangle$, because $\langle g|V|g\rangle=0$ by parity. The time average of $\cos\omega t\,(A_ke^{-i\omega t}+B_ke^{i\omega t})$ is $(A_k+B_k)/2$. The mean phase rate is the energy shift:

$$\Delta E=-\frac{F^2}{4}\sum_k|d_{kg}|^2\left[\frac1{\omega_k-\omega}+\frac1{\omega_k+\omega}\right]\equiv-\frac{\alpha F^2}{4},$$

$$\alpha=\sum_k\frac{2\omega_k|d_{kg}|^2}{\omega_k^2-\omega^2}.$$

Next, $|d_{kg}|^2$ is related to $S_k$. A rotation by $\pi$ about $x$ exchanges $m=\pm1/2$ and only reverses the sign of $d_z$, so both sublevels have the same squared element. Rotational invariance makes the contributions of $x$, $y$ and $z$ to $S_k$ equal. Thus $S_k$ consists of $2\times3$ equal parts, and $|d_{kg}|^2=S_k/6$. The $z$ axis may be chosen along any linear polarization, so the shift depends neither on that direction nor on the ground sublevel. Adding the background,

$$\boxed{\alpha(\omega)=\frac{S_1}{3}\left[\frac{\omega_1}{\omega_1^2-\omega^2}+\frac{R\,\omega_2}{\omega_2^2-\omega^2}\right]+\alpha_c}$$

For the value of $R$, let $d_z$ act on an $s$ electron with spin up. The result is proportional to $|0\uparrow\rangle$, where the number is the orbital $m$ of the $p$ state. Lowering $|3/2,3/2\rangle=|1\uparrow\rangle$ with $J_-=L_-+S_-$ gives

$$\sqrt3\,|3/2,1/2\rangle=\sqrt2\,|0\uparrow\rangle+|1\downarrow\rangle .$$

Hence $|0\uparrow\rangle$ has weight $2/3$ in $j=3/2$ and the remaining $1/3$ in $j=1/2$. With a common radial function, $R=2$. If the two radial functions differ, their dipole integrals with the ground state generally differ too, and $R$ departs from 2.

Linear polarization is needed. Take circular light that raises $m$ on absorption. It carries spin up to $|1\uparrow\rangle$, which is pure $j=3/2$, and spin down to $|1\downarrow\rangle$, which has weights $2/3$ and $1/3$ in $j=1/2$ and $3/2$. The shift now depends on the sublevel. For spin up, D1 has no resonant term. Between the lines the resonant D2 term, the terms with $\omega_k+\omega$ and $\alpha_c$ are then all positive, and there is no zero at all.

## Part (b): the zero without the core

**Question.** How many zeros does $\alpha$ have between the two lines? Find the tune-out wavelength $\lambda_0$ for $\alpha_c=0$, and interpret its limits for small and large $R$.

**Model answer.** Let $x=\omega^2$. Between the lines $\omega_1^2<x<\omega_2^2$, and

$$\frac{d\alpha}{dx}=\frac{S_1}{3}\left[\frac{\omega_1}{(\omega_1^2-x)^2}+\frac{R\omega_2}{(\omega_2^2-x)^2}\right]>0 .$$

Just above $\omega_1^2$ the D1 term tends to $-\infty$, and just below $\omega_2^2$ the D2 term tends to $+\infty$. A continuous increasing function with these limits has one zero. This holds with or without the core.

For $\alpha_c=0$, multiply the bracket in $\alpha$ by both denominators:

$$\omega_1(\omega_2^2-x_0)+R\omega_2(\omega_1^2-x_0)=0
\;\Rightarrow\;
x_0=\frac{\omega_1\omega_2(\omega_2+R\omega_1)}{\omega_1+R\omega_2}.$$

Each frequency is the same constant divided by its wavelength. Therefore

$$\frac1{\lambda_0^2}=\frac{1}{\lambda_1\lambda_2}\,\frac{1/\lambda_2+R/\lambda_1}{1/\lambda_1+R/\lambda_2}
=\frac1{\lambda_1\lambda_2}\,\frac{\lambda_1+R\lambda_2}{\lambda_2+R\lambda_1},$$

where numerator and denominator were multiplied by $\lambda_1\lambda_2$. Inverting,

$$\boxed{\lambda_0^2=\lambda_1\lambda_2\,\frac{\lambda_2+R\lambda_1}{\lambda_1+R\lambda_2}}$$

The numbers give

$$\lambda_0=\sqrt{795\times780\times\frac{2370}{2355}}\ \text{nm}=789.968\ \text{nm}.$$

For $R\to0$, $\lambda_0\to\lambda_2$, and for $R\to\infty$, $\lambda_0\to\lambda_1$. The zero approaches the weaker line, since that line can balance the stronger one only at a small detuning. With $R=2$ the zero therefore lies nearer to D1.

## Part (c): the core

**Question.** Include $\alpha_c$, find the tune-out wavelength, and justify the choice of root. Derive the shift caused by the core to first order in $\alpha_c$ and explain its sign.

**Model answer.** Divide $\alpha=0$ by $S_1/3$ and define $c=3\alpha_c/S_1=3\times9/18=1.5$ a.u. Then

$$\frac{\omega_1}{\omega_1^2-x}+\frac{R\omega_2}{\omega_2^2-x}+c=0. \tag{1}$$

Multiplication by both denominators gives $f(x)=cx^2-Bx+C=0$, with

$$B=\omega_1+R\omega_2+c(\omega_1^2+\omega_2^2),$$
$$C=\omega_1\omega_2^2+R\omega_2\omega_1^2+c\,\omega_1^2\omega_2^2 .$$

From the multiplied form, $f(\omega_1^2)=\omega_1(\omega_2^2-\omega_1^2)>0$ and $f(\omega_2^2)=-R\omega_2(\omega_2^2-\omega_1^2)<0$, while $f\to+\infty$ for large $x$. One root thus lies between the lines and the other above D2. The required root is the smaller one:

$$x=\frac{B-\sqrt{B^2-4cC}}{2c}=\frac{2C}{B+\sqrt{B^2-4cC}} .$$

The second form follows on multiplying numerator and denominator by $B+\sqrt{B^2-4cC}$. It avoids subtracting nearly equal numbers and remains valid for $c\to0$.

With $\omega_1=0.05731239$ and $\omega_2=0.05841455$ a.u., the root is $\omega=0.05767719$ a.u., or

$$\boxed{\lambda=789.972\ \text{nm}\quad(379.50\ \text{THz})}$$

At this frequency D1 contributes about $-8198$ a.u., D2 about $+8189$ a.u. and the core $+9$ a.u. The tune-out condition is a cancellation of two large terms, with the core as a small remainder. A numerical diagonalization of the driven atom, which does not use the perturbative formula for the D lines and represents the core by a distant level whose static polarizability is $\alpha_c$, gives the same wavelength to the digits quoted.

The other root corresponds to 131.8 nm. It is not a prediction, because a constant background cannot stand for the other excitations so far from the D lines.

For the first-order shift, expand (1) about $x_0$. The first two terms vanish at $x_0$, and their derivative there is

$$D_0=\frac{\omega_1}{(\omega_1^2-x_0)^2}+\frac{R\omega_2}{(\omega_2^2-x_0)^2},
\qquad \delta x=-\frac{c}{D_0}.$$

Let $M=\omega_1+R\omega_2$ and $W=\omega_2^2-\omega_1^2$. Inserting $x_0$ from part (b),

$$x_0-\omega_1^2=\frac{\omega_1\omega_2^2+R\omega_1^2\omega_2-\omega_1^3-R\omega_1^2\omega_2}{M}=\frac{\omega_1W}{M},$$

$$\omega_2^2-x_0=\frac{\omega_1\omega_2^2+R\omega_2^3-\omega_1\omega_2^2-R\omega_1^2\omega_2}{M}=\frac{R\omega_2W}{M}.$$

It follows that

$$D_0=\frac{M^2}{W^2}\left(\frac1{\omega_1}+\frac1{R\omega_2}\right)=\frac{M^3}{R\,\omega_1\omega_2W^2},
\qquad
\delta x=-\frac{cR\,\omega_1\omega_2W^2}{M^3}.$$

Since $\lambda\propto x^{-1/2}$, $\delta\lambda=-\lambda_0\,\delta x/(2x_0)$, which is positive. The value is 3.674 pm, against 3.672 pm from the quadratic.

The sign has a direct explanation. The core adds a positive polarizability, so the D lines together must supply an equal negative one. Their sum increases with frequency, so the zero moves to lower frequency, toward D1.

## Part (d): the counter-rotating terms

**Question.** Find the tune-out wavelength when only the resonant denominators $\omega_k-\omega$ are kept and the core is omitted. Is this approximation good enough for a study of the core correction?

**Model answer.** The two denominators of part (a) separate the D-line polarizability into

$$\frac{S_1}{6}\left[\frac1{\omega_1-\omega}+\frac R{\omega_2-\omega}\right]+\frac{S_1}{6}\left[\frac1{\omega_1+\omega}+\frac R{\omega_2+\omega}\right].$$

The first bracket vanishes when $\omega_2-\omega+R(\omega_1-\omega)=0$, that is, at

$$\omega=\frac{R\omega_1+\omega_2}{1+R},$$

which corresponds to 789.936 nm. The result of part (b), which contains both brackets, is larger by 31.85 pm.

The second bracket is the counter-rotating part. At the tune-out frequency it contributes

$$\frac{18}{6}\left[\frac1{0.11499}+\frac2{0.11609}\right]\approx77.8\ \text{a.u.}$$

It varies slowly between the lines and acts as a positive background, like the core but 8.6 times larger. Its shift is larger than the core shift by nearly the same factor, as expected when both shifts are close to linear in the background. Whether the approximation suffices depends on its use. The core shift itself, taken as the difference of the zeros with and without $\alpha_c$, comes out at 3.70 pm from the resonant terms alone, against 3.67 pm in full, because the omitted background nearly cancels from the difference. The position of the zero, however, is wrong by about 32 pm, much more than the core shift. If $\alpha_c$ were inferred from a measured zero with the resonant terms alone, it would absorb the omitted background and come out near $9+77.8\approx87$ a.u. For a comparison with a measured wavelength the approximation is therefore inadequate.

## Part (e): sensitivity to the line-strength ratio

**Question.** Derive $d\lambda/dR$ with the core included, and a simple estimate of it. Does it matter whether $S_1$ or $S_1+S_2$ is held fixed? Compare with the sensitivity to $\alpha_c$.

**Model answer.** First hold $S_1$ and $\alpha_c$ fixed, so that $c$ is fixed. Differentiating (1) with respect to $R$ gives

$$\frac{\omega_2}{\omega_2^2-x}+D\,\frac{dx}{dR}=0,\qquad
D=\frac{\omega_1}{(\omega_1^2-x)^2}+\frac{R\omega_2}{(\omega_2^2-x)^2}.$$

With $d\lambda/dx=-\lambda/(2x)$,

$$\boxed{\left(\frac{d\lambda}{dR}\right)_{S_1}=\frac{\lambda}{2x}\,\frac{1}{D}\,\frac{\omega_2}{\omega_2^2-x}}$$

At the tune-out point $\lambda/(2x)=1.187\times10^5$ nm, $\omega_2/(\omega_2^2-x)=682.4$ and $D=4.851\times10^7$, with $\lambda$ in nm and all frequencies in atomic units, so that the powers of frequency cancel in the product and the result is in nm. The result is 1.670 nm per unit change of $R$. It is positive because a stronger D2 line pushes the zero away from D2.

An estimate follows from the core-free formula. Differentiating $\lambda_0^2$ by the quotient rule,

$$2\lambda_0\frac{d\lambda_0}{dR}=\lambda_1\lambda_2\frac{\lambda_1(\lambda_1+R\lambda_2)-\lambda_2(\lambda_2+R\lambda_1)}{(\lambda_1+R\lambda_2)^2}
=\frac{\lambda_1\lambda_2(\lambda_1^2-\lambda_2^2)}{(\lambda_1+R\lambda_2)^2}.$$

The lines are close together, so every wavelength except in the difference $\lambda_1-\lambda_2$ may be replaced by a common value. This gives

$$\frac{d\lambda_0}{dR}\approx\frac{\lambda_1-\lambda_2}{(1+R)^2}=\frac{15\ \text{nm}}{9}=1.67\ \text{nm}.$$

The sensitivity is set by the fine-structure splitting. Lowering $R$ from 2 to 1.99 moves the zero by $-16.8$ pm, more than four times the size of the whole core shift.

If $S=S_1+S_2$ is fixed instead, then $S_1=S/(1+R)$ and $c=3\alpha_c(1+R)/S$. Now $c$ also changes, with $dc/dR=c/(1+R)$, and differentiating (1) gives

$$\left(\frac{d\lambda}{dR}\right)_{S}=\frac{\lambda}{2xD}\left[\frac{\omega_2}{\omega_2^2-x}+\frac{c}{1+R}\right].$$

This is 1.671 nm, larger by about 1.2 pm per unit $R$. Without a core there would be no difference, since a common factor in both strengths then cancels from $\alpha=0$.

For the background, $dc/d\alpha_c=3/S_1$, and the same differentiation gives

$$\frac{d\lambda}{d\alpha_c}=\frac{\lambda}{2xD}\,\frac{3}{S_1}=0.408\ \text{pm per a.u.}$$

A 10% error in $\alpha_c$, which is 0.9 a.u., moves the zero by about 0.37 pm. A 1% error in $R$, which is 0.02, moves it by about 33 pm.

## Part (f): the ratio from a measured zero

**Question.** Invert the model to obtain $R$ from a measured tune-out wavelength. How do errors in the wavelength, the core and the line positions enter, and how far can the numerical value of $\lambda$ be trusted?

**Model answer.** Equation (1) is linear in $R$:

$$\boxed{R=-\frac{\omega_2^2-x}{\omega_2}\left[\frac{\omega_1}{\omega_1^2-x}+c\right]}$$

An increase of 1 pm in the measured wavelength raises the inferred $R$ by

$$\delta R=\frac{10^{-3}\ \text{nm}}{1.670\ \text{nm}}=6.0\times10^{-4},$$

which is $3.0\times10^{-4}$ of $R$. At fixed wavelength, an increase of 1 a.u. in the assumed $\alpha_c$ changes it by

$$\frac{\partial R}{\partial\alpha_c}=-\frac{\omega_2^2-x}{\omega_2}\,\frac3{S_1}=-\frac{1}{682.4}\times\frac16=-2.4\times10^{-4}\ \text{per a.u.}$$

The sign is negative because a larger core already accounts for part of the displacement toward D1. The absolute strength $S_1$ enters only through $c=3\alpha_c/S_1$, so a modest error in it has little effect. The measurement therefore determines a ratio of strengths well and their absolute size poorly.

The line positions matter much more. Numerical differentiation gives $\partial\lambda/\partial\lambda_1=0.663$ and $\partial\lambda/\partial\lambda_2=0.337$, close to the weights $R/(1+R)$ and $1/(1+R)$ with which the line frequencies enter the resonant estimate of part (d). Rounding each line to the nearest nanometre permits an error of up to 0.5 nm in each, and hence up to about 0.5 nm in $\lambda$. For the real atom the calculation thus supports a tune-out wavelength near 790 nm, not the picometre digits. The accuracy needed in the line positions depends on the accuracy wanted in $R$. An error of 1 pm common to both lines moves the calculated zero by 1 pm and so changes the inferred $R$ by about 0.03%. A determination of $R$ to a few parts in $10^4$ therefore needs line positions known at the picometre scale.

Three further conditions apply at that scale. The hyperfine structure, neglected in the model, must be restored. A frequency shift of 1 GHz at 790 nm is $\lambda^2\,\delta\nu$ divided by the speed of light, about 2.1 pm, and a common displacement of both lines moves the zero by the full amount, since $0.663+0.337=1$. The ground level of rubidium is split by several GHz, so the zeros for its two hyperfine levels differ by more than the whole core shift. The constant $\alpha_c$ must include the higher valence lines as well as the core, since any omitted background shifts the zero by 0.408 pm per a.u. The polarization must also be linear, because part (a) showed that circular light gives different shifts to the two sublevels.

## Numbers as computed

```
D1 wavelength (input): 795.0 nm
D2 wavelength (input): 780.0 nm
D1 line strength S1 (input): 18.0 a.u.
strength ratio R (input): 2.00
core polarizability (input): 9.0 a.u.
D1 frequency: 0.05731239 a.u.
D2 frequency: 0.05841455 a.u.
scaled core c = 3 core/S1: 1.500 a.u.
ratio from common radial function: 2.000000
linear-light weights j=1/2, 3/2: 0.333333, 0.666667
circular-light weights, spin up, j=1/2, 3/2: 0.000000, 1.000000
circular-light weights, spin down, j=1/2, 3/2: 0.666667, 0.333333
static polarizability of model: 319.12 a.u.
zero, resonant terms only: 789.9363 nm
zero, both lines in full, no core: 789.9682 nm
tune-out wavelength with core: 789.9718 nm
tune-out frequency: 0.05767719 a.u.
tune-out frequency, converted: 379.4977 THz
tune-out from Floquet: 789.9718 nm
other zero of quadratic: 131.8 nm
counter-rotating background: 77.77 a.u.
counter-rotating shift: 31.85 pm
core shift, exact: 3.672 pm
core shift, first order: 3.674 pm
simple estimate of dlambda/dR: 1.6667 nm
dlambda/dR without core: 1.67191 nm
dlambda/dR at fixed S1: 1.67007 nm
dlambda/dR at fixed S1+S2: 1.67129 nm
dlambda/dcore: 0.4079 pm per a.u.
dlambda/dlambda1: 0.6629
dlambda/dlambda2: 0.3371
dalpha/dlambda at tune-out: -2.452 a.u. per pm
tune-out for R = 1.99: 789.9551 nm
shift from R = 2 to 1.99: -16.76 pm
change in inferred R per +1 pm: 5.989e-04
change in inferred R per +1 a.u. core: -2.442e-04
```
